# Why conical indentation hardness of creeping solder decays as $t^{-1/n}$: test program

```python
# Result under test: a cone held at constant load on a solid creeping as
# rate = B*stress**n has hardness H = H0*(1+t/t0)**(-1/n),
# t0 = 1/(2*n*k*H0**n), where (dh/dt)/h = k*H**n.
# h: displacement, a: contact radius, H: load/(pi*a**2), g: (da/dt)/a,
# T: tangent of angle between cone face and surface, E: Young's modulus.
# Core model: hemispherical core of radius a in an incompressible solid;
# x = ln(r/a), s = equivalent stress. Example stresses are in MPa.
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipk

beta_deg = 19.7
T = np.tan(np.radians(beta_deg))


def power_law(rate0, stress0, n):
    def law(s):
        z = np.abs(s) / stress0
        return rate0 * z**n, rate0 * n * z**(n - 1) / stress0
    return law


def sinh_law(rate0, stress0, n, breakdown):
    # Same low-stress limit as power_law.
    amplitude = rate0 * (breakdown / stress0)**n

    def law(s):
        z = np.abs(s) / breakdown
        sh = np.sinh(z)
        return (amplitude * sh**n,
                amplitude * n * sh**(n - 1) * np.cosh(z) / breakdown)
    return law


def rate_constant(rate0, stress0, n):
    return rate0 / T * (3 / (2 * n * stress0))**n


def steady_profile(g, modulus, law, x):
    # Elastic-creep stress during loading at constant g.
    end = x[-1]

    def rhs(y, state):
        s = np.exp(state[0])
        decay = np.exp(-3 * (end - y))
        speed = 1 - T * decay / 2
        source = modulus * (T * decay - law(s)[0] / g)
        return [source / (speed * s), 2 * s]

    start = [np.log(modulus * T / 3) - 3 * end, 0.0]
    sol = solve_ivp(rhs, (0, end), start, method="LSODA",
                    t_eval=end - x[::-1], rtol=1e-9, atol=1e-10)
    assert sol.success
    return np.exp(sol.y[0][::-1]), sol.y[1, -1]


def elastic_hold(modulus, law, hardness0, g_guess, x, times):
    # Constant-load evolution of the whole stress field.
    def mismatch(log_g):
        p = steady_profile(np.exp(log_g), modulus, law, x)[1]
        return p / hardness0 - 1

    log_g = brentq(mismatch, np.log(0.3 * g_guess),
                   np.log(1e4 * g_guess), xtol=1e-8)
    initial = steady_profile(np.exp(log_g), modulus, law, x)[0]
    size, dx = len(x), x[1] - x[0]
    derivative = (-3 * np.eye(size) + 4 * np.eye(size, k=1)
                  - np.eye(size, k=2)) / (2 * dx)
    decay = np.exp(-3 * x)
    transport = (1 - T * decay / 2)[:, None] * derivative
    source = modulus * T * decay
    weight = np.full(size, 2 * dx)
    weight[[0, -1]] = dx
    weight_transport = weight @ transport

    def parts(s):
        rate, slope = law(s)
        q = transport @ s + source
        denominator = weight @ q + 2 * (weight @ s)
        g = modulus * (weight @ rate) / denominator
        return rate, slope, q, denominator, g

    def rhs(_, s):
        rate, _, q, _, g = parts(s)
        return g * q - modulus * rate

    def jacobian(_, s):
        _, slope, q, denominator, g = parts(s)
        dg = (modulus * weight * slope
              - g * (weight_transport + 2 * weight)) / denominator
        return (g * transport + np.outer(q, dg)
                - np.diag(modulus * slope))

    sol = solve_ivp(rhs, (0, times[-1]), initial, method="BDF",
                    jac=jacobian, t_eval=times, rtol=1e-6,
                    atol=1e-9 * hardness0)
    assert sol.success
    return weight @ sol.y, np.exp(log_g)


# Flat punch on a Newtonian half-space: integrate point-force response.
# Unit viscosity, punch radius and load; punch speed must be 1/8.
def punch_surface_speed(r):
    def integrand(theta):
        rho = np.sin(theta)
        m = 4 * r * rho / (r + rho)**2
        return rho * 4 * ellipk(m) / (r + rho)
    return quad(integrand, 0, np.pi / 2)[0] / (8 * np.pi**2)


assert abs(punch_surface_speed(1e-9) * 8 - 1) < 1e-5
for radius in (1.2, 1.5, 3.0):
    expected = np.arcsin(1 / radius) / (4 * np.pi)
    assert abs(punch_surface_speed(radius) / expected - 1) < 1e-6

# Newtonian cone: build contact history without assuming h proportional to a.
contact_steps = 800
dh_da = np.zeros(contact_steps)
for i in range(1, contact_steps + 1):
    mid = (np.arange(i) + 0.5) / i
    kernel = 2 / np.pi * np.arccos(mid)
    previous = kernel[:-1] @ dh_da[:i - 1]
    dh_da[i - 1] = (i * T - previous) / kernel[-1]
contact_ratio = dh_da.mean() / T
assert abs(contact_ratio / (np.pi / 2) - 1) < 0.01
# With B = P = 1 the flat-punch force gives dt = (8/3)*a*dh.
a_mid = (np.arange(contact_steps) + 0.5) / contact_steps
elapsed = np.cumsum(8 / 3 * a_mid * dh_da / contact_steps)
a_end = np.arange(1, contact_steps + 1) / contact_steps
newton_H = 1 / (np.pi * a_end**2)
late = slice(contact_steps // 4, None)
newton_slope = np.polyfit(np.log(elapsed[late]),
                          np.log(newton_H[late]), 1)[0]
assert abs(newton_slope + 1) < 0.01
newton_prefactor = 2 * newton_H[-1] * elapsed[-1] / T
assert abs(newton_prefactor / (4 / 3) - 1) < 0.01

# Core pressure from external power = dissipated power, with B = g = 1.
core_prefactors = {}
for exponent in (1, 3, 6):
    dissipated = quad(
        lambda r: 2 * np.pi * r**2 * (T / r**3)**(1 + 1 / exponent),
        1, np.inf)[0]
    pressure = dissipated / (np.pi * T)
    core_prefactors[exponent] = pressure / T**(1 / exponent)
    assert abs(core_prefactors[exponent] / (2 * exponent / 3) - 1) < 1e-6

# Core-model elastic loss at fixed g must scale as modulus**(-1/(n-1)).
test_law = power_law(1.0, 1.0, 3)
loss = []
for modulus in (1e5, 1e7):
    p = steady_profile(1 / T, modulus, test_law,
                       np.linspace(0, 14, 15))[1]
    loss.append(1 - p / 2)
loss_exponent = np.log(loss[1] / loss[0]) / np.log(100)
assert abs(loss_exponent + 0.5) < 0.02

# Full elastic-creep evolution near the rigid limit, n = 3.
test_t0 = T / 6
test_ratios = np.array([0.0, 1.0, 10.0, 100.0, 1000.0])
test_H, _ = elastic_hold(1e6, test_law, 2.0, 1 / T,
                         np.linspace(0, 11, 441), test_ratios * test_t0)
test_expected = 2 * (1 + test_ratios)**(-1 / 3)
test_error = np.max(np.abs(test_H / test_expected - 1))
assert test_error < 0.01

# Rough parameters in the regime of hot tin-rich solder.
n = 6
rate0, stress0 = 1e-6, 10.0
H0, modulus, breakdown = 120.0, 40000.0, 40.0
load_mN, temperature = 10.0, 373.0
k = rate_constant(rate0, stress0, n)
g0 = k * H0**n
t0 = 1 / (2 * n * g0)
times = np.array([0.0, 100.0, 1000.0, 10000.0])
hardness = H0 * (1 + times / t0)**(-1 / n)
local_exponent = -times / (n * (times + t0))
# One mN/MPa is 1000 square micrometres.
radius_um = np.sqrt(load_mN * 1000 / (np.pi * hardness))
depth_um = T * radius_um
edge_stress = 3 * hardness / (2 * n)


# Independent rigid-creep hold: solve equilibrium for g at each instant.
def field_pressure(g):
    return quad(lambda x: 2 * stress0
                * (T * g * np.exp(-3 * x) / rate0)**(1 / n),
                0, np.inf, epsabs=1e-9, epsrel=1e-9)[0]


def contact_growth(_, log_a):
    pressure = H0 * np.exp(-2 * log_a[0])
    log_g = brentq(lambda q: np.log(field_pressure(np.exp(q)) / pressure),
                   -25, 5, xtol=1e-11)
    return [np.exp(log_g)]


rigid = solve_ivp(contact_growth, (0, times[-1]), [0.0],
                  t_eval=times, rtol=1e-7, atol=1e-9)
assert rigid.success
rigid_H = H0 * np.exp(-2 * rigid.y[0])
rigid_error = np.max(np.abs(rigid_H / hardness - 1))
assert rigid_error < 1e-5

# Core model with elasticity, then with power-law breakdown as well.
# The core model's far stress tail is spurious, and so is the large elastic
# drop in H that it causes. For a cone on a half-space, estimates put the
# elastic loss of hardness under about 1%.
x_grid = np.linspace(0, 8, 321)
elastic_H, elastic_g0 = elastic_hold(
    modulus, power_law(rate0, stress0, n), H0, g0, x_grid, times)
combined_H, combined_g0 = elastic_hold(
    modulus, sinh_law(rate0, stress0, n, breakdown), H0, g0, x_grid, times)
assert abs(elastic_H[0] / H0 - 1) < 0.005
assert abs(combined_H[0] / H0 - 1) < 0.005


def last_decade_slope(values):
    return np.log(values[3] / values[2]) / np.log(times[3] / times[2])


rigid_slope = last_decade_slope(hardness)
elastic_slope = last_decade_slope(elastic_H)
combined_slope = last_decade_slope(combined_H)
assert abs(elastic_slope) < 1 / n
assert abs(combined_slope) < abs(elastic_slope)

# Instrument and temperature effects at 1000 s.
drift_rate = 0.05
depth_rate = 1000 * depth_um[2] * k * hardness[2]**n
activation_eV = 0.55
boltzmann_eV = constants.k / constants.e
temperature_effect = 100 * activation_eV / (
    n * boltzmann_eV * temperature**2)
tip_radius = 100.0
missing_tip = tip_radius * (1 / np.cos(np.radians(beta_deg)) - 1)

print(f"Cone face angle: {beta_deg:.1f} degree")
print(f"Tangent T: {T:.4f} (no unit)")
print(f"Newtonian h/(T*a): {contact_ratio:.4f} (no unit)")
print(f"Newtonian time exponent: {newton_slope:.4f} (no unit)")
print(f"Newtonian H*B/(T*g): {newton_prefactor:.4f} (no unit)")
print(f"Core H*B/(T*g), n=1: {core_prefactors[1]:.4f} (no unit)")
print(f"Core prefactor, n=6: {core_prefactors[6]:.4f} (no unit)")
print(f"Core elastic-loss exponent, n=3: {loss_exponent:.4f} (no unit)")
print(f"Near-rigid n=3 max error: {100*test_error:.3f} %")
print(f"Rigid n=6 max error: {100*rigid_error:.1e} %")
print(f"Stress exponent n: {n} (no unit)")
print(f"Reference creep rate: {rate0:.1e} 1/s")
print(f"Reference stress: {stress0:.1f} MPa")
print(f"Load: {load_mN:.1f} mN")
print(f"Temperature: {temperature:.1f} K")
print(f"Initial hardness: {H0:.1f} MPa")
print(f"Rate constant k: {k:.4e} 1/(s MPa^6)")
print(f"Initial rate g: {g0:.4e} 1/s")
print(f"Core-model crossover time t0: {t0:.2f} s")
print("Rigid core: t [s], H [MPa], a [um], h [um], edge s [MPa], exponent")
for j in range(4):
    print(f"{times[j]:.0f}, {hardness[j]:.2f}, {radius_um[j]:.3f}, "
          f"{depth_um[j]:.3f}, {edge_stress[j]:.2f}, "
          f"{local_exponent[j]:.4f}")
print(f"Limiting exponent -1/n: {-1/n:.4f} (no unit)")
print(f"Limiting H ratio per time decade: {10**(-1/n):.4f} (no unit)")
print(f"Young's modulus: {modulus/1000:.1f} GPa")
print(f"Breakdown stress: {breakdown:.1f} MPa")
print(f"Core-model initial g with elasticity: {elastic_g0:.4e} 1/s")
print(f"Core-model initial g with both effects: {combined_g0:.4e} 1/s")
print("Core model, elastic drop spurious: t [s], elastic H [MPa], both H [MPa]")
for j in range(4):
    print(f"{times[j]:.0f}, {elastic_H[j]:.2f}, {combined_H[j]:.2f}")
print("Core-model mean exponents, 1000 to 10000 s (elastic shift spurious):")
print(f"Rigid power law: {rigid_slope:.4f} (no unit)")
print(f"With elasticity: {elastic_slope:.4f} (no unit)")
print(f"With elasticity and breakdown: {combined_slope:.4f} (no unit)")
print(f"Depth rate at 1000 s: {depth_rate:.4f} nm/s")
print(f"Assumed thermal drift: {drift_rate:.3f} nm/s")
print(f"Drift/depth rate: {100*drift_rate/depth_rate:.1f} %")
print(f"Activation energy: {activation_eV:.2f} eV")
print(f"Late hardness loss per kelvin: {temperature_effect:.3f} %/K")
print(f"Tip radius: {tip_radius:.1f} nm")
print(f"Missing tip height: {missing_tip:.2f} nm")
print(f"Missing height/depth at 1000 s: "
      f"{missing_tip/(10*depth_um[2]):.3f} %")
print("PASS")
```

It prints:

```
Cone face angle: 19.7 degree
Tangent T: 0.3581 (no unit)
Newtonian h/(T*a): 1.5708 (no unit)
Newtonian time exponent: -1.0000 (no unit)
Newtonian H*B/(T*g): 1.3333 (no unit)
Core H*B/(T*g), n=1: 0.6667 (no unit)
Core prefactor, n=6: 4.0000 (no unit)
Core elastic-loss exponent, n=3: -0.4997 (no unit)
Near-rigid n=3 max error: 0.119 %
Rigid n=6 max error: 7.6e-06 %
Stress exponent n: 6 (no unit)
Reference creep rate: 1.0e-06 1/s
Reference stress: 10.0 MPa
Load: 10.0 mN
Temperature: 373.0 K
Initial hardness: 120.0 MPa
Rate constant k: 6.8186e-16 1/(s MPa^6)
Initial rate g: 2.0360e-03 1/s
Core-model crossover time t0: 40.93 s
Rigid core: t [s], H [MPa], a [um], h [um], edge s [MPa], exponent
0, 120.00, 5.150, 1.844, 30.00, -0.0000
100, 97.65, 5.709, 2.044, 24.41, -0.1183
1000, 69.98, 6.745, 2.415, 17.49, -0.1601
10000, 47.96, 8.147, 2.917, 11.99, -0.1660
Limiting exponent -1/n: -0.1667 (no unit)
Limiting H ratio per time decade: 0.6813 (no unit)
Young's modulus: 40.0 GPa
Breakdown stress: 40.0 MPa
Core-model initial g with elasticity: 2.3151e-02 1/s
Core-model initial g with both effects: 4.2406e-02 1/s
Core model, elastic drop spurious: t [s], elastic H [MPa], both H [MPa]
0, 120.00, 120.00
100, 72.20, 69.66
1000, 50.98, 50.03
10000, 35.73, 35.40
Core-model mean exponents, 1000 to 10000 s (elastic shift spurious):
Rigid power law: -0.1641 (no unit)
With elasticity: -0.1544 (no unit)
With elasticity and breakdown: -0.1502 (no unit)
Depth rate at 1000 s: 0.1933 nm/s
Assumed thermal drift: 0.050 nm/s
Drift/depth rate: 25.9 %
Activation energy: 0.55 eV
Late hardness loss per kelvin: 0.765 %/K
Tip radius: 100.0 nm
Missing tip height: 6.22 nm
Missing height/depth at 1000 s: 0.257 %
PASS
```
